# Dissolved silica in a recirculated nitride etch bath with bleed and filtration

## What dimensions and symmetry fix

A tank of hot phosphoric acid, volume \(V\), strips silicon nitride from batches of wafers. The nitride releases silicon at a rate \(G\) (mass per time) for a time \(t_e\) in each period \(T\). Acid is bled off at volume rate \(q\) and replaced by feed of concentration \(c_f\). A filter in the recirculation loop collects precipitated silica. The unknown is \(c(t)\), the dissolved silica counted as mass of silicon per volume.

Precipitation is driven by the excess over the solubility \(c_s\), where \(c_s>c_f\). Take its rate as \(b(c-c_s)\) for \(c>c_s\) and zero otherwise, with \(b\) a volume rate to be derived. Bleed and feed together remove \(q(c-c_f)\). Only concentration differences then enter, so adding one constant to \(c\), \(c_f\) and \(c_s\) changes nothing. For a bath that starts at \(c_f\), the quantities are \(c-c_f\), \(c_s-c_f\), \(G\), \(V\), \(q\), \(b\), \(t_e\), \(T\) and \(t\). These nine quantities involve three independent dimensions (silicon mass, volume, time), which leaves six dimensionless groups:

\[
\frac{c-c_f}{c_s-c_f}=F\!\left(\frac{qt}{V},\ \frac{qT}{V},\ \frac{t_e}{T},\ \frac{b}{q},\ \frac{G}{q(c_s-c_f)}\right).
\]

The last group compares the silicon supplied during etching with what the bleed can carry away at saturation. The function \(F\) must come from the mass balance.

A sink \(bc\), first order in the total dissolved silica, would break the shift symmetry and precipitate silica from an unsaturated bath. "First-order precipitation" here means first order in the excess.

## The source

Each formula unit of Si\(_3\)N\(_4\) supplies three silicon atoms, so the silicon mass fraction of nitride is \(w=3M_{\rm Si}/(3M_{\rm Si}+4M_{\rm N})\). For \(N\) wafers, each with nitride area \(A\), film density \(\rho\) and etch rate \(R\),

\[
G=NA\rho Rw .
\]

All this silicon is assumed to dissolve, and the source stops when the film is gone. Silicon from exposed oxide is omitted here and assessed at the end.

The example uses round model parameters: 50 wafers of 300 mm diameter, with 150 nm of nitride on both faces, etched at 5 nm/min once an hour. Thus \(t_e=30\) min, \(T=60\) min, \(A=1413.7\ \mathrm{cm^2}\), and

\[
G=50\times1413.7\times2.9\times(5\times10^{-7})\times0.6006\ \mathrm{g/min}=61.56\ \mathrm{mg/min}.
\]

A batch releases \(Gt_e=1847\) mg. The cycle-averaged source is \(\bar G=Gt_e/T=30.78\) mg/min.

## The filter

Acid crosses the filter, of volume \(V_f\), in plug flow at rate \(Q\). While a fluid element is inside, its excess \(u=c-c_s>0\) obeys \(du/d\tau=-ku\). After the transit time \(V_f/Q\),

\[
u_{\rm out}=u_{\rm in}e^{-kV_f/Q}.
\]

The silicon removed per unit time is the flow times the concentration drop:

\[
Q(u_{\rm in}-u_{\rm out})=b\,(c-c_s),\qquad b=Q\left(1-e^{-kV_f/Q}\right).
\]

For \(kV_f/Q\ll1\), expanding the exponential gives \(b\approx kV_f\), so deposition kinetics set the removal. For \(kV_f/Q\gg1\), \(b\to Q\): each pass removes nearly all the excess, and only more flow helps.

Deposition confined to the filter and first order in the excess is an assumption, and \(k\) below is a model value. A real filter also traps particles formed elsewhere in the loop, so the deposited amounts illustrate the model rather than predict a tool. The treatment also requires \(V_f\ll V\), so that the filter's own inventory is negligible, and a transit time short compared with changes in the tank. With \(Q=10\) L/min, \(V_f=1\) L and \(k=0.5\ \mathrm{min^{-1}}\), \(b=10(1-e^{-0.05})=0.4877\) L/min.

## The tank balance

Let the tank be well mixed, at constant volume and temperature, with the bleed drawn at the tank concentration. Then

\[
V\frac{dc}{dt}=G(t)+q(c_f-c)-b\,\phi(c),\qquad \phi(c)=\max(c-c_s,0).
\]

The solubility and \(k\) are constant, and deposits do not redissolve.

## Solution while the source is constant

Below \(c_s\) the balance reads \(V\dot c=(G+qc_f)-qc\). Above it, \(V\dot c=(G+qc_f+bc_s)-(q+b)c\). Both have the form \(\dot c=-\lambda(c-c_\infty)\), with

\[
\lambda_L=\frac qV,\quad c_L=c_f+\frac Gq;\qquad
\lambda_H=\frac{q+b}{V},\quad c_H=\frac{G+qc_f+bc_s}{q+b}.
\]

From a value \(c_0\), the solution within one regime is

\[
c(t)=c_\infty+(c_0-c_\infty)e^{-\lambda t}.
\]

To see how the regimes join, subtract \(c_s\) from \(c_H\):

\[
c_H-c_s=\frac{G+qc_f+bc_s-(q+b)c_s}{q+b}
=\frac{G-q(c_s-c_f)}{q+b}=\frac{q}{q+b}(c_L-c_s).
\]

Both targets therefore lie on the same side of \(c_s\). If they lie above, a bath that starts below rises through \(c_s\) and continues towards \(c_H>c_s\) without returning. The argument for targets below is the mirror image. An interval of constant source thus contains at most one crossing. Setting \(c=c_s\) in the exponential gives its time,

\[
t_\times=\frac1\lambda\ln\frac{c_0-c_\infty}{c_s-c_\infty},
\]

where \(\lambda\) and \(c_\infty\) belong to the regime before the crossing. The formula applies when \(c_0\) and \(c_\infty\) lie on opposite sides of \(c_s\). If they lie on the same side, or if \(t_\times\) exceeds the interval, no crossing occurs.

Under uninterrupted loading, the steady level is \(c_L\) if \(G\le q(c_s-c_f)\), and \(c_H\) otherwise. As \(b\to0\), \(c_H\to c_L\); as \(b\to\infty\), \(c_H\to c_s\). Under continuous loading with \(G>q(c_s-c_f)\), a strong filter therefore holds the bath just above its solubility. Since \(b<Q\), this also requires a large filter flow. Once the bath is unsaturated, the filter removes nothing and only the bleed lowers \(c\) further.

## Start-up from fresh acid

Put \(x=c-c_f\) and \(\alpha=q/V\). Before any precipitation, idling multiplies \(x\) by \(e^{-\alpha(T-t_e)}\). Etching multiplies it by \(e^{-\alpha t_e}\) and adds \(s=(G/q)(1-e^{-\alpha t_e})\). The peak \(p_n\) of \(x\) at the end of the \(n\)th etch therefore obeys

\[
p_n=e^{-\alpha T}p_{n-1}+s,\qquad p_0=0.
\]

Summing the geometric series gives

\[
p_n=P\left(1-e^{-n\alpha T}\right),\qquad
P=\frac Gq\,\frac{1-e^{-\alpha t_e}}{1-e^{-\alpha T}} .
\]

If \(P>c_s-c_f\), the first batch to become supersaturated is the smallest integer \(n\) with

\[
n>-\frac1{\alpha T}\ln\left(1-\frac{c_s-c_f}{P}\right).
\]

Take \(V=50\) L, \(q=0.18\) L/min, \(c_f=0\) and \(c_s=160\) mg/L. Then \(\alpha T=0.216\), \(P=180.22\) mg/L, and the right-hand side is \(-\ln(1-160/180.22)/0.216\approx10.1\). Batch 11 is the first to pass the solubility. It starts at 143.12 mg/L and, with \(c_L=341.99\) mg/L, crosses after

\[
277.8\,\ln\frac{341.99-143.12}{341.99-160}\approx24.6\ \text{min}
\]

of etching, about 10.4 h after the first batch began.

## Why the starting state is forgotten

Let two solutions under the same loading differ by \(\delta=c_1-c_2>0\). Since \(\phi\) has slope 0 or 1, \(\phi(c_1)-\phi(c_2)=\sigma\delta\) with \(0\le\sigma\le1\). Subtracting the balances removes \(G\) and \(c_f\):

\[
V\dot\delta=-(q+b\sigma)\delta
\quad\Rightarrow\quad
\delta(0)e^{-(q+b)t/V}\le\delta(t)\le\delta(0)e^{-qt/V}.
\]

The map from the concentration at the start of one cycle to that at the start of the next therefore shrinks every difference by at least the factor \(e^{-qT/V}<1\). Such a contraction has one fixed point, and iteration from any start converges to it. This is the unique periodic state of the bath. In the example, the memory time lies between \(V/(q+b)=74.9\) min and \(V/q=277.8\) min.

## When the filter loads

Call the periodic solution with \(b=0\) the bleed-only cycle; its peak is \(c_f+P\).

- If \(c_f+P\le c_s\), the bleed-only cycle never activates the sink. It satisfies the full balance and, by uniqueness, is the periodic state. The filter stays clean.
- Conversely, if the periodic state deposits nothing, it never exceeds \(c_s\). It then satisfies the bleed-only balance and must be the bleed-only cycle, so \(c_f+P\le c_s\).

The filter therefore loads in the periodic state if and only if \(c_f+P>c_s\). The group \(b/q\) has dropped out: in this model any \(b>0\) gives the same condition, and the size of \(b\) decides only how much is deposited.

To see how \(P\) depends on \(q\), add the surviving contributions of all earlier silicon at the time \(t_p\) of a peak:

\[
P=\frac1V\int_0^\infty G(t_p-s)\,e^{-qs/V}ds .
\]

This decreases steadily with \(q\), from arbitrarily large values to zero. One critical bleed \(q_c\) therefore solves \(c_f+P=c_s\). For \(\alpha T\ll1\), expanding both exponentials in \(P\) to second order gives

\[
P\approx\frac Gq\,\frac{\alpha t_e(1-\alpha t_e/2)}{\alpha T(1-\alpha T/2)}
\approx\frac{\bar G}{q}+\frac{\bar G(T-t_e)}{2V}.
\]

The first term is the mean rise and the second is half the ripple. Setting \(P=c_s-c_f\),

\[
q_c\approx\frac{\bar G}{c_s-c_f-\bar G(T-t_e)/(2V)}
=\frac{30.78}{160-9.23}\approx0.204\ \mathrm{L/min}.
\]

The full condition gives 0.2041 L/min. The agreement is especially close because the next relative correction to \(P\), \(\alpha^2(T-t_e)(T-2t_e)/12\), vanishes at \(t_e=T/2\). With \(t_e/T=0.1\) and the same \(\bar G\), the approximation gives 0.2147 against 0.2155 L/min. Spreading the load evenly gives only \(\bar G/(c_s-c_f)=0.1924\) L/min. That estimate is too low for any interrupted loading, because it puts the mean of the bleed-only cycle at \(c_s\) and hence its peak above.

## The periodic state of the example

At \(q=0.18\) L/min the bath crosses \(c_s\) twice per cycle. During etching the targets are \(c_L=341.99\) and \(c_H=209.06\) mg/L. During idling they are \(c_f=0\) and \(d=(qc_f+bc_s)/(q+b)=116.87\) mg/L. Let \(a\) be the trough, \(p\) the peak, \(t_u\) the upward crossing time after etching starts, and \(t_d\) the downward crossing time after it ends. Joining the exponentials gives

\[
t_u=\frac1{\lambda_L}\ln\frac{c_L-a}{c_L-c_s},\qquad
p=c_H+(c_s-c_H)e^{-\lambda_H(t_e-t_u)},
\]
\[
t_d=\frac1{\lambda_H}\ln\frac{p-d}{c_s-d},\qquad
a=c_f+(c_s-c_f)e^{-\lambda_L(T-t_e-t_d)} .
\]

Successive substitution leaves one equation for \(a\), whose numerical root is \(a=152.74\) mg/L. The chain can be followed by hand:

\[
t_u=277.8\ln\frac{189.25}{181.99}\approx10.87\ \text{min},\quad
p=209.06-49.06\,e^{-19.13/74.9}\approx171.06\ \mathrm{mg/L},
\]
\[
t_d=74.9\ln\frac{54.19}{43.13}\approx17.1\ \text{min},\quad
a=160\,e^{-12.91/277.8}\approx152.74\ \mathrm{mg/L}.
\]

For an acid density of 1.6 kg/L, the trough and peak are 95.5 and 106.9 ppm by mass.

If instead the bath stays above \(c_s\) throughout, the balance is linear with rate \(\lambda_H\), and the start-up algebra carries over:

\[
p=d+\frac{G}{q+b}\,\frac{1-e^{-\lambda_Ht_e}}{1-e^{-\lambda_HT}},\qquad
a=d+(p-d)e^{-\lambda_H(T-t_e)},
\]

valid when \(a\ge c_s\). At \(q=0.10\) L/min this gives a trough of 176 and a peak of 194 mg/L.

## Where the silicon goes

Over a periodic cycle \(c\) returns to its initial value, so integrating the balance gives

\[
Gt_e=q\int_0^T(c-c_f)\,dt+b\int_0^T\phi(c)\,dt .
\]

The last term is the filter deposit \(m_f\). On any exponential piece of duration \(\tau\), integrating \(\dot c=-\lambda(c-c_\infty)\) gives

\[
\int_0^\tau c\,dt=c_\infty\tau+\frac{c(0)-c(\tau)}{\lambda}.
\]

The supersaturated part of the cycle rises from \(c_s\) to \(p\) and returns to \(c_s\), both at rate \(\lambda_H\), so the endpoint terms cancel:

\[
m_f=b\left[(c_H-c_s)(t_e-t_u)-(c_s-d)t_d\right].
\]

Numerically, \(0.4877\,(49.06\times19.13-43.13\times17.09)\approx98\) mg. The bleed carries \(0.18\times161.91\times60\approx1749\) mg, using the periodic mean of 161.91 mg/L. The filter thus takes 5.3% of the silicon, equivalent to about 5.0 g of SiO\(_2\) per day.

## What averaging the load conceals

Let \(m\) be the periodic mean of \(c\). Since \(\phi\) is convex, \(\langle\phi(c)\rangle\ge\phi(m)\), and the budget divided by \(T\) gives

\[
\bar G=q(m-c_f)+b\langle\phi(c)\rangle\ge q(m-c_f)+b\,\phi(m).
\]

The averaged-load level \(\bar m\) turns the right-hand side into an equality. That side increases with \(m\), so \(m\le\bar m\). The deposit then satisfies

\[
\frac{m_f}{T}=\bar G-q(m-c_f)\ge\bar G-q(\bar m-c_f)=b\,\phi(\bar m).
\]

Averaging never underestimates the mean concentration and never overestimates the deposit. Both relations are equalities if the bath stays on one side of \(c_s\), where \(\phi\) is linear.

At \(q=0.18\) L/min the averaged deposit is 86.8 mg per cycle, against 98.1 mg. At 0.20 L/min averaging predicts a level of 153.9 mg/L and a clean filter, yet the cycle peaks at 162.7 mg/L and deposits 5.6 mg. At 0.10 and 0.15 L/min the bath stays supersaturated, at 0.25 L/min it stays unsaturated, and the two descriptions agree.

## Limits of the model

**Filter inventory.** Resolving the 1 L filter lowers the periodic peak by about 0.13 mg/L (0.125 with 30 stirred cells, 0.127 in the plug-flow limit). Halving its volume at fixed \(kV_f\) halves the shift, as expected of an error proportional to \(V_f\).

**Oxide.** Suppose an equal area of oxide is exposed, with a nitride-to-oxide rate ratio of 40 in fresh acid and an oxide rate proportional to \(1-c/c_s\), vanishing above \(c_s\). Oxide then adds 1.48% to the fresh-bath source. It raises the peaks by at most 0.92 mg/L during start-up and by 0.008 mg/L in the periodic state, where \(1-c/c_s\) never exceeds 0.05. The peak of batch 10 rises from 159.44 to 159.97 mg/L, so batch 11 remains the first to pass \(c_s\) only by a narrow margin. Under this assumed law the selectivity at the trough is about \(40/0.0454\approx880\). The divergence of this selectivity at \(c_s\) is not a prediction, since silica may then deposit on the wafers.

**Redissolution.** The example bath is unsaturated for about 24 min per cycle, when deposits could dissolve. If they did so with the same \(k\) and never ran out, the sink would be \(b(c-c_s)\) with either sign. The balance would be linear, and the net deposit would equal the averaged value, 86.8 mg per cycle. Redissolution also moves the threshold for lasting accumulation. While a deposit remains, the net gain per cycle is \(b(\bar m-c_s)T\), with \(\bar m\) the level of the linear balance under the averaged load. This is positive only for \(q<\bar G/(c_s-c_f)=0.1924\) L/min. Between that value and \(q_c\), silica still deposits near each peak but dissolves again within the cycle.

**Changing kinetics.** If \(k\) changes as silica accumulates, \(b\) drifts and the cycle is only approximately periodic. The clean-filter condition survives, because \(b\) does not enter it. It also survives if silica deposits in the tank or on the wafers at a rate that vanishes at \(c_s\) and grows with the excess: such a sink is inactive in an unsaturated bath, so the same two-way argument applies, and only the amount reaching the filter changes. The condition can fail if cold spots lower \(c_s\) locally, because silica may then precipitate while the bulk is unsaturated. It also assumes that precipitation starts as soon as \(c\) exceeds \(c_s\). If silica needs a finite supersaturation to nucleate, a bath that peaks slightly above \(c_s\) may leave a fresh filter clean; \(c_f+P\le c_s\) is then still sufficient for a clean filter, but no longer necessary. The numerical output below lists the values for all five bleed rates.

## Calculated quantities

```
Tank 50 L, bleed 0.18 L/min, filter flow 10 L/min
Filter volume 1.0 L, deposition constant 0.5 1/min
Solubility 160 mg/L, feed 0 mg/L (as Si)
Wafers 50, diameter 300 mm, both faces
Film 150 nm, etch rate 5 nm/min
Nitride density 2.9 g/cm3, oxide 2.2 g/cm3
Molar masses Si 28.085, N 14.007, O 15.999 g/mol
Etch time 30 min, period 60 min
Nitride area per wafer 1413.7 cm2
Si mass fraction of nitride 0.6006
Source G 61.56 mg/min, cycle mean 30.78 mg/min
Si per batch 1846.8 mg, 36.94 mg/L of tank
Filter removal coefficient b 0.4877 L/min
Relaxation time below c_sat 277.8 min
Relaxation time above c_sat 74.9 min
Targets, etch: below 341.99, above 209.06 mg/L
Targets, idle: below 0.00, above 116.87 mg/L
Bleed-only periodic peak 180.22 mg/L
First batch to pass c_sat: number 11
  its starting level 143.12 mg/L
  crossing 24.64 min into etch, 10.41 h from start
Periodic trough 152.74 mg/L = 95.5 ppm by mass
Periodic peak 171.06 mg/L = 106.9 ppm by mass
  (acid density 1.6 kg/L)
Periodic mean 161.91 mg/L
Upward crossing 10.87 min after etch start
Downward crossing 17.09 min after etch end
Si to bleed 1748.6 mg, to filter 98.1 mg/cycle
Filter share 5.31 %
Filter load as SiO2 5.04 g/day
Critical bleed 0.2041 L/min, averaged estimate 0.1924
Bleed L/min: trough, peak, mean, averaged-load level (mg/L);
  filter Si per cycle, averaged-load estimate (mg)
0.10: 176.01, 194.29, 185.15, 185.15; 735.9, 735.9
0.15: 161.51, 179.75, 170.63, 170.63; 311.1, 311.1
0.18: 152.74, 171.06, 161.91, 162.96; 98.1, 86.8
0.20: 144.21, 162.65, 153.43, 153.90; 5.6, 0.0
0.25: 113.90, 132.33, 123.12, 123.12; 0.0, 0.0
Peak shift, resolved filter 1.0 L: -0.125 mg/L
Peak shift, resolved filter 0.5 L: -0.062 mg/L
Fresh-bath nitride/oxide selectivity 40
Oxide/nitride Si source, fresh bath 1.48 %
Oxide peak shift: largest 0.920, periodic 0.0077 mg/L
Level if sink were b*c: 46.1 mg/L
```
